# Why deuterium tunnels about 4000 times more slowly than hydrogen: a numerical check

```python
"""
Result under test: if hydrogen tunnels with the WKB rate factor exp(-S_H),
S_H = 20, then deuterium at the same energy in the same static barrier has
S_D = S_H*sqrt(m_D/m_H), so its factor is smaller by
exp(S_H*(sqrt(m_D/m_H)-1)), about 4000.

Symbols: S = (2/hbar) * integral of sqrt(2m(V-E)) between turning points;
V0 barrier height (eV), L hop length (nm), E energy above the site minimum
(eV), m nuclear mass (kg). Lengths are in nm and energies in eV.
Example: V = V0*cos(pi*x/L)**2, barrier top at x=0, sites at x=-L/2 and L/2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

m_H = const.m_p
m_D = const.physical_constants["deuteron mass"][0]
k_B = const.k / const.e                      # eV/K
S_given = 20.0
V0 = 0.8                                     # eV, rough typical height


def two_m_over_hbar2(mass):
    """2m/hbar^2 in 1/(eV nm^2)."""
    return 2 * mass * const.e / const.hbar**2 * 1e-18


def wkb_exponent(potential, edge, energy, mass):
    """Quadrature of the WKB exponent for a hump with its top near x=0."""
    left = brentq(lambda x: potential(x) - energy, -edge, 0.0, xtol=1e-15)
    right = brentq(lambda x: potential(x) - energy, 0.0, edge, xtol=1e-15)
    middle, half = (left + right) / 2, (right - left) / 2

    def integrand(angle):
        x = middle + half * np.sin(angle)
        return np.sqrt(max(potential(x) - energy, 0.0)) * half * np.cos(angle)

    area = quad(integrand, -np.pi / 2, np.pi / 2, epsabs=1e-12)[0]
    return 2 * np.sqrt(two_m_over_hbar2(mass)) * area


def exact_transmission(potential, edge, energy, mass):
    """Integrate the Schrodinger equation back from the outgoing wave."""
    c = two_m_over_hbar2(mass)
    k = np.sqrt(c * energy)

    def rhs(x, y):
        return [y[1], c * (potential(x) - energy) * y[0]]

    start = np.array([1.0 + 0j, 1j * k])
    sol = solve_ivp(rhs, (edge, -edge), start, method="DOP853",
                    rtol=1e-9, atol=1e-10)
    psi, slope = sol.y[:, -1]
    incident = (psi + slope / (1j * k)) / 2
    return 1 / abs(incident)**2


def cosine_hump(length):
    return lambda x: V0 * np.cos(np.pi * x / length)**2


def site_levels(length, mass):
    """Band-centre energies of the periodic potential, plane-wave basis."""
    n = np.arange(-15, 16)
    coupling = V0 / 4 * (np.eye(31, k=1) + np.eye(31, k=-1))
    edges = []
    for phase in (0.0, np.pi):
        wave = (phase + 2 * np.pi * n) / length
        kinetic = wave**2 / two_m_over_hbar2(mass)
        edges.append(np.linalg.eigvalsh(np.diag(kinetic + V0 / 2) + coupling))
    return (edges[0] + edges[1]) / 2


# Hop length for which the proton ground level has the given exponent
def exponent_mismatch(length):
    energy = site_levels(length, m_H)[0]
    return wkb_exponent(cosine_hump(length), length / 2, energy,
                        m_H) - S_given


L = brentq(exponent_mismatch, 0.07, 0.15, xtol=1e-13)
hump = cosine_hump(L)
levels_H, levels_D = site_levels(L, m_H), site_levels(L, m_D)
E_H, E_D = levels_H[0], levels_D[0]
S_H = wkb_exponent(hump, L / 2, E_H, m_H)
S_D = wkb_exponent(hump, L / 2, E_H, m_D)
root_mass = np.sqrt(m_D / m_H)
ratio_formula = np.exp(S_given * (root_mass - 1))
assert abs(S_H - S_given) < 1e-6
assert abs(np.exp(S_D - S_H) / ratio_formula - 1) < 1e-5
assert abs(ratio_formula / 4000 - 1) < 0.05

# Full wave solution on the example barrier. The tolerance in the logarithm
# allows for corrections to exp(-S), which differ between the two masses.
T_H = exact_transmission(hump, L / 2, E_H, m_H)
T_D = exact_transmission(hump, L / 2, E_H, m_D)
log_wave_cos = np.log(T_H / T_D)
assert abs(log_wave_cos - np.log(ratio_formula)) < 0.3

# Second shape: V0/cosh(x/a)^2 with E = 0.3 V0 and S_H = 20
E_s = 0.3 * V0
c_H = two_m_over_hbar2(m_H)
a = S_given / (2 * np.pi * (np.sqrt(c_H * V0) - np.sqrt(c_H * E_s)))


def sech_hump(x):
    return V0 / np.cosh(x / a)**2


assert abs(wkb_exponent(sech_hump, 14 * a, E_s, m_H) - S_given) < 1e-5
log_T = []
for mass in (m_H, m_D):
    c = two_m_over_hbar2(mass)
    up = np.sinh(np.pi * np.sqrt(c * E_s) * a)**2
    down = np.cosh(np.pi / 2 * np.sqrt(4 * c * V0 * a**2 - 1))**2
    numeric = exact_transmission(sech_hump, 14 * a, E_s, mass)
    assert abs(np.log(numeric) - np.log(up / (up + down))) < 1e-3
    log_T.append(np.log(numeric))
log_wave_sech = log_T[0] - log_T[1]
# Tolerance: WKB corrections of relative order 1/S in the transmission
assert abs(log_wave_sech - np.log(ratio_formula)) < 0.1

# Each isotope in its own ground level
S_D_own = wkb_exponent(hump, L / 2, E_D, m_D)
ratio_own = np.exp(S_D_own - S_H)
assert E_D < E_H and ratio_own > ratio_formula


# Thermal sum over levels; transmission is set to one above the barrier
def thermal_factor(levels, mass, temperature):
    weight = np.exp(-(levels - levels[0]) / (k_B * temperature))
    passing = [1 / (1 + np.exp(wkb_exponent(hump, L / 2, e, mass)))
               if e < V0 else 1.0 for e in levels]
    return np.dot(weight, passing) / weight.sum()


temperatures = (100, 300, 400)
thermal_H = [thermal_factor(levels_H, m_H, t) for t in temperatures]
thermal_D = [thermal_factor(levels_D, m_D, t) for t in temperatures]
thermal_ratio = [h / d for h, d in zip(thermal_H, thermal_D)]
assert abs(thermal_ratio[0] / ratio_own - 1) < 0.01
assert thermal_ratio[0] > thermal_ratio[1] > thermal_ratio[2]

# Host motion: an oxygen atom moves a fixed fraction of the proton path.
# The action is summed along the joint path of both particles.
share = 0.1
m_O = 16 * const.atomic_mass
x_turn = brentq(lambda x: hump(x) - E_H, 0.0, L / 2)
grid = np.linspace(-x_turn, x_turn, 40001)
mid, dx = (grid[1:] + grid[:-1]) / 2, np.diff(grid)


def joint_action(mass):
    metric = mass * dx**2 + m_O * (share * dx)**2
    return np.sum(np.sqrt(np.maximum(hump(mid) - E_H, 0) * metric))


S_D_host = S_given * joint_action(m_D) / joint_action(m_H)
ratio_host = np.exp(S_D_host - S_given)
extra = m_O * share**2
host_formula = np.exp(S_given * (np.sqrt((m_D + extra) / (m_H + extra)) - 1))
assert abs(ratio_host / host_formula - 1) < 1e-4
assert ratio_host < ratio_formula

# Oxide field pulling the positive nucleus forward, energy unchanged
field_MV_cm = 5.0
force = 0.1 * field_MV_cm                    # eV/nm for charge +e


def tilted(x):
    return hump(x) - force * (x + L / 2)


S_H_field = wkb_exponent(tilted, L / 2, E_H, m_H)
S_D_field = wkb_exponent(tilted, L / 2, E_H, m_D)
ratio_field = np.exp(S_D_field - S_H_field)
assert S_H_field < S_H and ratio_field < ratio_formula

print(f"Given hydrogen exponent S_H: {S_given:.1f}")
print(f"Mass ratio deuteron/proton: {m_D / m_H:.5f}")
print(f"Square root of mass ratio: {root_mass:.5f}")
print(f"Deuterium exponent, same energy: {S_D:.3f}")
print(f"Exponent difference: {S_D - S_H:.3f}")
print(f"Hydrogen factor exp(-S_H): {np.exp(-S_H):.3e}")
print(f"Deuterium factor exp(-S_D): {np.exp(-S_D):.3e}")
print(f"Ratio H/D, same energy: {ratio_formula:.0f}")
print(f"Ratio H/D with mass ratio exactly 2: "
      f"{np.exp(S_given * (np.sqrt(2) - 1)):.0f}")
print(f"Rate ratio if exp(-20) were an amplitude: {ratio_formula**2:.2e}")
print(f"Barrier height V0: {V0:.2f} eV")
print(f"Hop length L: {L:.4f} nm")
print(f"Proton ground level = common energy E: {E_H:.4f} eV")
print(f"Tunnelling path between turning points: {2 * x_turn:.4f} nm")
print(f"Wave solution, cosine hump, transmission H: {T_H:.3e}")
print(f"Wave solution, cosine hump, transmission D: {T_D:.3e}")
print(f"Wave solution, cosine hump, ln ratio: {log_wave_cos:.3f}")
print(f"Wave solution, cosine hump, ratio: {np.exp(log_wave_cos):.0f}")
print(f"sech^2 hump: width a = {a:.4f} nm, E = {E_s:.2f} eV")
print(f"Wave solution, sech^2 hump, ln ratio: {log_wave_sech:.3f}")
print(f"Wave solution, sech^2 hump, ratio: {np.exp(log_wave_sech):.0f}")
print(f"Ratio with 1/sqrt(m) attempt frequency: "
      f"{ratio_formula * root_mass:.0f}")
print(f"Deuteron ground level: {E_D:.4f} eV")
print(f"Deuterium exponent, own ground level: {S_D_own:.3f}")
print(f"Ratio H/D, own ground levels: {ratio_own:.3e}")
for t, h, d, r in zip(temperatures, thermal_H, thermal_D, thermal_ratio):
    print(f"Thermal sum at {t} K: H {h:.2e}, D {d:.2e}, ratio {r:.3g}")
print(f"Oxygen displacement / proton displacement: {share:.2f}")
print(f"Added tunnelling mass: {extra / const.atomic_mass:.3f} u")
print(f"Ratio H/D with oxygen motion, S_H kept at 20: {ratio_host:.0f}")
print(f"Oxide field: {field_MV_cm:.1f} MV/cm")
print(f"Energy drop over one hop in the field: {force * L:.4f} eV")
print(f"Exponents in the field: H {S_H_field:.3f}, D {S_D_field:.3f}")
print(f"Ratio H/D in the field: {ratio_field:.0f}")
print("success")
```

Printed output:

```
Given hydrogen exponent S_H: 20.0
Mass ratio deuteron/proton: 1.99901
Square root of mass ratio: 1.41386
Deuterium exponent, same energy: 28.277
Exponent difference: 8.277
Hydrogen factor exp(-S_H): 2.061e-09
Deuterium factor exp(-S_D): 5.240e-13
Ratio H/D, same energy: 3933
Ratio H/D with mass ratio exactly 2: 3961
Rate ratio if exp(-20) were an amplitude: 1.55e+07
Barrier height V0: 0.80 eV
Hop length L: 0.1020 nm
Proton ground level = common energy E: 0.1204 eV
Tunnelling path between turning points: 0.0761 nm
Wave solution, cosine hump, transmission H: 3.310e-09
Wave solution, cosine hump, transmission D: 6.984e-13
Wave solution, cosine hump, ln ratio: 8.464
Wave solution, cosine hump, ratio: 4740
sech^2 hump: width a = 0.0358 nm, E = 0.24 eV
Wave solution, sech^2 hump, ln ratio: 8.310
Wave solution, sech^2 hump, ratio: 4064
Ratio with 1/sqrt(m) attempt frequency: 5561
Deuteron ground level: 0.0862 eV
Deuterium exponent, own ground level: 30.170
Ratio H/D, own ground levels: 2.610e+04
Thermal sum at 100 K: H 2.06e-09, D 7.90e-14, ratio 2.61e+04
Thermal sum at 300 K: H 2.79e-09, D 5.66e-12, ratio 493
Thermal sum at 400 K: H 1.69e-08, D 1.27e-09, ratio 13.3
Oxygen displacement / proton displacement: 0.10
Added tunnelling mass: 0.160 u
Ratio H/D with oxygen motion, S_H kept at 20: 1468
Oxide field: 5.0 MV/cm
Energy drop over one hop in the field: 0.0510 eV
Exponents in the field: H 19.064, D 26.954
Ratio H/D in the field: 2670
success
```
